**Carburization with finite surface transfer: formula and simulation**

For constant diffusivity D, transfer coefficient β, initial carbon C0 and gas potential Cg, the surface concentration is C(0,t) = Cg − (Cg − C0) exp(z²) erfc(z), with z = β√(t/D). The program asserts that the full profile agrees with a finite-volume simulation of the original boundary-value problem; the largest gap is 7.6 × 10⁻⁶ of Cg − C0. It also tests the exponential-average form, the differential equation and surface condition, a surface integral equation, the carbon uptake, the early and late limits, and the bounds on case depth. In the example, the surface reaches 0.917 wt% after 4 h with Cg = 1.00 wt%. The depth at 0.40 wt% is 780 µm, which is 93 µm less than for a surface held at Cg. Further runs size the effects of carbon-dependent diffusivity, activity-driven transfer and a round bar, using rough material inputs. The first two effects depend on how the models are matched: here the variable diffusivity equals D at 0.60 wt%, and the activity-driven transfer has the same initial supply as the linear law. The formula also gives the changes caused by a 10 K higher temperature at fixed β and by a halved β.

## Verification by program

```python
"""Carburization of a semi-infinite solid with a finite surface transfer rate.

Result under test, for C_t = D C_xx and -D C_x = beta (Cg - C) at x = 0:
  (C - C0)/(Cg - C0) = erfc(u) - exp(h x + h^2 D t) erfc(u + z)
  C(0,t) = Cg - (Cg - C0) exp(z^2) erfc(z)
x depth, t time, D diffusivity, beta transfer coefficient, h = beta/D,
u = x/(2 sqrt(D t)), z = beta sqrt(t/D), C0 initial carbon, Cg gas potential.
Units: micrometre, second, weight percent. Material inputs are rough values.
"""
import numpy as np
import mpmath as mp
from scipy.constants import R as GAS_CONSTANT, zero_Celsius
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc, erfcx, erfcinv

D = 20.0                 # um^2/s
BETA = 0.2               # um/s
C0, CG = 0.20, 1.00      # wt%
RISE = CG - C0
T_END = 4 * 3600.0       # s
CASE_LEVEL = 0.40        # wt%, defines the case depth
SOLUBILITY = 1.25        # wt%, rough carbon limit of austenite
TEMP_C = 930.0           # deg C
ACTIVATION = 140e3       # J/mol, rough, carbon in austenite
DENSITY = 7.6            # g/cm^3, rough, hot austenite
D_RATIO = 2.5            # rough D(Cg)/D(C0)
ACTIVITY_SLOPE = 0.4     # 1/wt%, rough: activity ~ C exp(slope C)
STRAIN_PER_WT = 0.009    # rough linear lattice strain per wt% carbon
HALF_SIZE = 5000.0       # um, bar radius or plate half-thickness


def surface_fraction(t, d=D, beta=BETA):
    return 1 - erfcx(beta * np.sqrt(t / d))


def fraction(x, t, d=D, beta=BETA):
    """Closed-form profile in a form that cannot overflow."""
    u = x / (2 * np.sqrt(d * t))
    return erfc(u) - np.exp(-u * u) * erfcx(u + beta * np.sqrt(t / d))


def depth_at(level, t, d=D, beta=BETA):
    """Depth where the fractional rise equals level."""
    if surface_fraction(t, d, beta) <= level:
        return 0.0
    far = 2 * np.sqrt(d * t) * erfcinv(level)
    return brentq(lambda x: fraction(x, t, d, beta) - level, 0, far)


def uptake_length(t):
    """Uptake divided by (Cg - C0), in um."""
    z = BETA * np.sqrt(t / D)
    return D / BETA * (erfcx(z) - 1 + 2 * z / np.sqrt(np.pi))


def simulate(times, variable_d=False, activity_driven=False, round_bar=False):
    """Finite-volume solution of the original boundary-value problem."""
    xi = np.linspace(0, np.arcsinh(HALF_SIZE / 200), 801)
    x = 200 * np.sinh(xi)
    x[-1] = HALF_SIZE
    faces = np.concatenate(([0.0], (x[1:] + x[:-1]) / 2, [HALF_SIZE]))
    curvature = 1 / HALF_SIZE if round_bar else 0.0
    area = 1 - curvature * faces
    volume = np.diff(faces) * (area[1:] + area[:-1]) / 2
    slope = np.log(D_RATIO) / RISE if variable_d else 0.0
    middle = (C0 + CG) / 2

    def activity(c):
        return c * np.exp(ACTIVITY_SLOPE * c) if activity_driven else c

    span = activity(CG) - activity(C0)

    def rate(_, c):
        flow = np.zeros(len(x) + 1)
        flow[0] = BETA * RISE * (activity(CG) - activity(c[0])) / span
        d_face = D * np.exp(slope * ((c[1:] + c[:-1]) / 2 - middle))
        flow[1:-1] = -area[1:-1] * d_face * np.diff(c) / np.diff(x)
        return (flow[:-1] - flow[1:]) / volume

    run = solve_ivp(rate, (0, max(times)), np.full(len(x), C0),
                    method="LSODA", t_eval=times, rtol=1e-7, atol=1e-9,
                    lband=1, uband=1)
    assert run.success
    return x, volume, run.y.T


def case_depth(x, c):
    return np.interp(CASE_LEVEL, c[::-1], x[::-1])


# Characteristic times from the surface law
t_half = brentq(lambda t: surface_fraction(t) - 0.5, 1, 1e5)
t_ninety = brentq(lambda t: surface_fraction(t) - 0.9, 1, 1e6)

# Closed form against direct simulation of the boundary-value problem
times = np.array([60.0, t_half, 600.0, 3600.0, T_END])
x_grid, cell, profiles = simulate(times)
worst = 0.0
for t, c in zip(times, profiles):
    simulated = (c - C0) / RISE
    worst = max(worst, np.max(np.abs(simulated - fraction(x_grid, t))))
    assert abs(simulated[0] - surface_fraction(t)) < 3e-4
    assert abs(np.sum(cell * simulated) / uptake_length(t) - 1) < 1e-3
assert worst < 3e-4      # limited by grid spacing
assert abs((profiles[1][0] - C0) / RISE - 0.5) < 3e-4

# Exponential average of the fixed-surface profile against the closed form
h = BETA / D
for t in (60.0, 3600.0, T_END):
    for x in (0.0, 50.0, 400.0):
        average = quad(lambda s: np.exp(-s) * erfc(
            (x + s / h) / (2 * np.sqrt(D * t))), 0, 50, epsabs=1e-12,
            limit=200)[0]
        assert abs(average - fraction(x, t)) < 1e-9

# Differential equation, boundary condition and auxiliary function
mp.mp.dps = 30


def fraction_mp(x, t):
    u = x / (2 * mp.sqrt(D * t))
    z = BETA * mp.sqrt(t / D)
    return mp.erfc(u) - mp.exp(BETA * x / D + z * z) * mp.erfc(u + z)


for t in (mp.mpf(300), mp.mpf(14400)):
    gradient = mp.diff(lambda s: fraction_mp(s, t), 0)
    supply = BETA * (1 - fraction_mp(mp.mpf(0), t))
    assert abs(-D * gradient / supply - 1) < 1e-8
    for x in (mp.mpf(40), mp.mpf(300)):
        in_time = mp.diff(lambda s: fraction_mp(x, s), t)
        in_space = D * mp.diff(lambda s: fraction_mp(s, t), x, 2)
        assert abs(in_time / in_space - 1) < 1e-8
        slope_x = mp.diff(lambda s: fraction_mp(s, t), x)
        auxiliary = fraction_mp(x, t) - slope_x * D / BETA
        assert abs(auxiliary - mp.erfc(x / (2 * mp.sqrt(D * t)))) < 1e-10
assert fraction(20.0, 0.01) < 1e-12      # initial condition inside the solid

# Surface integral equation: rise = superposed responses to past flux
for z in (0.2, 1.0, 5.0):
    response = 2 * z / np.sqrt(np.pi) * quad(
        lambda p: np.sin(p) * erfcx(z * np.sin(p)), 0, np.pi / 2)[0]
    assert abs(response - (1 - erfcx(z))) < 1e-9

# Uptake from the profile and from the surface flux
for t in (600.0, T_END):
    reach = 14 * np.sqrt(D * t)
    stored = quad(lambda x: fraction(x, t), 0, reach, limit=200)[0]
    supplied = quad(lambda r: 2 * r * BETA * (1 - surface_fraction(r * r)),
                    0, np.sqrt(t), limit=200)[0]
    assert abs(stored / uptake_length(t) - 1) < 1e-7
    assert abs(supplied / uptake_length(t) - 1) < 1e-7

# Leading laws and their first corrections at early and late times
z = 1e-3
assert abs((2 * z / np.sqrt(np.pi) - (1 - erfcx(z))) / z**2 - 1) < 2e-3
z = 100.0
assert abs((1 - erfcx(z) * z * np.sqrt(np.pi)) * 2 * z**2 - 1) < 2e-3

# Bounds on the profile and on the loss of depth
for t in (60.0, 3600.0, T_END):
    x = np.linspace(0, 6 * np.sqrt(D * t), 200)
    width = 2 * np.sqrt(D * t)
    assert np.all(fraction(x, t) > erfc((x + D / BETA) / width))
    assert np.all(fraction(x, t) < erfc(x / width))
    for level in (0.05, 0.25, 0.6, 0.8):
        loss = width * erfcinv(level) - depth_at(level, t)
        assert 0 < loss < D / BETA
case_fraction = (CASE_LEVEL - C0) / RISE
t_late = 1000 * 3600.0
late_loss = (2 * np.sqrt(D * t_late) * erfcinv(case_fraction)
             - depth_at(case_fraction, t_late))
assert abs(late_loss * BETA / D - 1) < 0.01

# Worked example
depth = depth_at(case_fraction, T_END)
depth_fixed = 2 * np.sqrt(D * T_END) * erfcinv(case_fraction)
assert abs(case_depth(x_grid, profiles[-1]) - depth) < 1.0
uptake = RISE * uptake_length(T_END)                 # wt% um
mass_gain = uptake * 0.01 * 1e-4 * DENSITY * 1e3     # mg/cm^2
assert CG < SOLUBILITY

print(f"D = {D:.1f} um^2/s, beta = {BETA:.2f} um/s (rough)")
print(f"C0 = {C0:.2f} wt%, Cg = {CG:.2f} wt%, T = {TEMP_C:.0f} C")
print(f"rough austenite solubility limit = {SOLUBILITY:.2f} wt%")
print(f"length D/beta = {D / BETA:.1f} um")
print(f"time D/beta^2 = {D / BETA**2:.1f} s")
print("surface carbon: formula, early law, late law (wt%)")
for t in (60.0, 600.0, 3600.0, T_END):
    z = BETA * np.sqrt(t / D)
    early = C0 + RISE * 2 * z / np.sqrt(np.pi)
    late = CG - RISE / (z * np.sqrt(np.pi))
    print(f" t = {t:.0f} s: z = {z:.4f}, exp*erfc = {erfcx(z):.4f}")
    print(f"   {C0 + RISE * surface_fraction(t):.4f}, "
          f"{early:.4f}, {late:.4f}")
print(f"time to half of final surface rise = {t_half:.0f} s")
print(f"time to 0.9 of final surface rise = {t_ninety / 3600:.2f} h")
print(f"run time = {T_END / 3600:.1f} h")
print(f"sqrt(D t) at end = {np.sqrt(D * T_END):.1f} um")
for x in (250.0, 500.0, 1000.0):
    print(f"carbon at {x:.0f} um, end = "
          f"{C0 + RISE * fraction(x, T_END):.4f} wt%")
print(f"depth at {CASE_LEVEL:.2f} wt%, finite beta = {depth:.1f} um")
print(f"same depth, surface held at Cg = {depth_fixed:.1f} um")
print(f"depth lost to finite beta = {depth_fixed - depth:.1f} um")
print(f"depth lost after {t_late / 3600:.0f} h = {late_loss:.1f} um")
print(f"uptake/density = {uptake:.1f} wt% um")
print(f"mass gain = {mass_gain:.2f} mg/cm^2 (density {DENSITY} g/cm^3)")
print(f"largest simulation-formula gap = {worst:.1e} of Cg-C0")

# Neglected effects and input errors at the end of the run
print("changed model at end: surface (wt%), case depth (um)")
variants = {
    f"D rising {D_RATIO}x from C0 to Cg": dict(variable_d=True),
    f"activity C exp({ACTIVITY_SLOPE} C)": dict(activity_driven=True),
    "both of these": dict(variable_d=True, activity_driven=True),
    f"round bar, radius {HALF_SIZE / 1000:.0f} mm": dict(round_bar=True),
}
surfaces = {}
for name, options in variants.items():
    xv, _, cv = simulate(np.array([T_END]), **options)
    surfaces[name] = cv[0][0]
    print(f" {name}: {cv[0][0]:.4f}, {case_depth(xv, cv[0]):.0f}")
names = list(variants)
assert surfaces[names[1]] > profiles[-1][0]    # convex activity, beta matched at initial supply
assert surfaces[names[3]] > profiles[-1][0]    # converging flow fills sooner

kelvin = TEMP_C + zero_Celsius
d_hot = D * np.exp(ACTIVATION / GAS_CONSTANT * (1 / kelvin - 1 / (kelvin + 10)))
for name, d, b in (("10 K hotter, beta held", d_hot, BETA),
                   ("beta halved", D, BETA / 2)):
    print(f" {name}: {C0 + RISE * surface_fraction(T_END, d, b):.4f}, "
          f"{depth_at(case_fraction, T_END, d, b):.0f}")
print(f"D at 10 K hotter = {d_hot:.2f} um^2/s "
      f"(Q = {ACTIVATION / 1000:.0f} kJ/mol)")
swelling = 3 * STRAIN_PER_WT * uptake
print(f"surface shift by swelling, at most about {swelling:.0f} um")
print(f"fractional rise at {HALF_SIZE / 1000:.0f} mm depth = "
      f"{fraction(HALF_SIZE, T_END):.1e}")
print("all assertions hold")
```

Output:

```
D = 20.0 um^2/s, beta = 0.20 um/s (rough)
C0 = 0.20 wt%, Cg = 1.00 wt%, T = 930 C
rough austenite solubility limit = 1.25 wt%
length D/beta = 100.0 um
time D/beta^2 = 500.0 s
surface carbon: formula, early law, late law (wt%)
 t = 60 s: z = 0.3464, exp*erfc = 0.7038
   0.4370, 0.5127, -0.3029
 t = 600 s: z = 1.0954, exp*erfc = 0.4028
   0.6777, 1.1889, 0.5880
 t = 3600 s: z = 2.6833, exp*erfc = 0.1980
   0.8416, 2.6222, 0.8318
 t = 14400 s: z = 5.3666, exp*erfc = 0.1034
   0.9173, 5.0444, 0.9159
time to half of final surface rise = 296 s
time to 0.9 of final surface rise = 4.29 h
run time = 4.0 h
sqrt(D t) at end = 536.7 um
carbon at 250 um, end = 0.7183 wt%
carbon at 500 um, end = 0.5466 wt%
carbon at 1000 um, end = 0.3204 wt%
depth at 0.40 wt%, finite beta = 780.3 um
same depth, surface held at Cg = 873.1 um
depth lost to finite beta = 92.7 um
depth lost after 1000 h = 99.5 um
uptake/density = 412.7 wt% um
mass gain = 3.14 mg/cm^2 (density 7.6 g/cm^3)
largest simulation-formula gap = 7.6e-06 of Cg-C0
changed model at end: surface (wt%), case depth (um)
 D rising 2.5x from C0 to Cg: 0.9129, 801
 activity C exp(0.4 C): 0.9348, 797
 both of these: 0.9308, 822
 round bar, radius 5 mm: 0.9239, 826
 10 K hotter, beta held: 0.9125, 821
 beta halved: 0.8416, 700
D at 10 K hotter = 22.45 um^2/s (Q = 140 kJ/mol)
surface shift by swelling, at most about 11 um
fractional rise at 5 mm depth = 2.3e-11
all assertions hold
```
